# Energy and mass of the two-dimensional Fröhlich polaron at weak coupling

## An electron confined in a polar crystal

An electron in a polar oxide pushes the negative ions away and draws the positive ions in. The resulting polarization lowers the electron's energy and must follow the electron when it moves, which makes it heavier. In a thin quantum well the electron moves freely in two directions while its motion across the well is frozen. The ions still respond in three dimensions. How much do the energy lowering and the extra mass change?

Consider the extreme case of an electron in a plane of zero thickness, inside an unbounded polar medium. The result to be derived is

$$E(P)=-\frac{\pi}{2}\alpha\,\hbar\omega+\frac{P^2}{2m^*},\qquad \frac{m^*}{m}=1+\frac{\pi\alpha}{8}.$$

It holds for small momentum $P$, at zero temperature, to first order in the coupling constant $\alpha$. Since $\alpha$ is proportional to the square of the coupling amplitude, this is second-order perturbation theory. Energies are counted from the bare band edge, with the confinement energy removed.

## The model and its coupling constant

The band is parabolic and isotropic with bare mass $m$. The longitudinal optical (LO) phonons all have frequency $\omega$. Energy is measured in $\hbar\omega$, length in $r=\sqrt{\hbar/(2m\omega)}$ and momentum in $\hbar/r$. The kinetic energy is then $p^2$, because $(\hbar/r)^2/(2m)=\hbar\omega$.

In a bulk volume $\Omega$ the electron couples to phonons through

$$\sum_{\mathbf q}V_q\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),\qquad V_q^2=\frac{4\pi\alpha}{\Omega q^2}.$$

To fix $\alpha$, place two static electrons a distance $R$ apart. Each phonon mode is a displaced oscillator, and completing the square lowers its energy by

$$V_q^2\left|e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}\right|^2=2V_q^2+2V_q^2\cos(\mathbf q\cdot\mathbf R).$$

The second term is the interaction. With $\int d^3q\,e^{i\mathbf q\cdot\mathbf R}/[(2\pi)^3q^2]=1/(4\pi R)$, its sum is $-2\alpha/R$, or $-2\alpha\hbar\omega r/R$ in ordinary units. This must be the lattice part of the Coulomb energy, that is, the fully screened repulsion minus the repulsion screened by electrons alone:

$$-\frac{2\alpha\hbar\omega r}{R}=\frac{e^2}{4\pi\varepsilon_0R}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right).$$

Hence

$$\alpha=\frac{e^2}{4\pi\varepsilon_0}\,\frac{1/\varepsilon_\infty-1/\varepsilon_s}{2\hbar\omega r}.$$

Now put the electron in the plane $z=0$ and write $\mathbf q=(\mathbf k,q_z)$. For a given $\mathbf k$, the electron couples to a single combination of the modes with different $q_z$. As all have the same frequency, the orthogonal combinations decouple. The squared coupling of the active combination is the sum of the squares. With $\Omega=AL$,

$$V_k^2=\frac{L}{2\pi}\int_{-\infty}^{\infty}dq_z\,\frac{4\pi\alpha}{AL(k^2+q_z^2)}=\frac{2\alpha}{A}\,\frac{\pi}{k}=\frac{2\pi\alpha}{Ak}.$$

Thus $\alpha$ keeps its bulk definition. A sum over planar phonons becomes

$$\sum_{\mathbf k}V_k^2(\cdots)=\frac{A}{4\pi^2}\int_0^\infty k\,dk\int_0^{2\pi}d\theta\,\frac{2\pi\alpha}{Ak}(\cdots)=\alpha\int_0^\infty dk\,\langle\cdots\rangle_\theta ,$$

where the bracket is the average over direction. The factor $k$ from the area element cancels the $1/k$ of the coupling.

## Second-order energy and mass

The sum of electron and phonon momenta, $\mathbf P$, is conserved. The electron therefore carries $\mathbf P-\sum\mathbf k\,b^\dagger_{\mathbf k}b_{\mathbf k}$. Passing to coordinates that move with the electron removes the phase factors from the coupling:

$$H(\mathbf P)=\Big(\mathbf P-\sum_{\mathbf k}\mathbf k\,b^\dagger_{\mathbf k}b_{\mathbf k}\Big)^2+\sum_{\mathbf k}b^\dagger_{\mathbf k}b_{\mathbf k}+\sum_{\mathbf k}V_k(b_{\mathbf k}+b^\dagger_{\mathbf k}).$$

Without coupling, the state with no phonons has energy $P^2$. A state with one phonon lies higher by

$$D_{\mathbf k}=1+(\mathbf P-\mathbf k)^2-P^2=1+k^2-2Pk\cos\theta .$$

The coupling has no diagonal element, so the first energy shift is of second order in $V_k$:

$$\Delta E=-\sum_{\mathbf k}\frac{V_k^2}{D_{\mathbf k}}=-\alpha\int_0^\infty dk\left\langle\frac1{1+k^2-2Pk\cos\theta}\right\rangle_\theta .$$

For small $P$, set $D_0=1+k^2$ and $x=2Pk\cos\theta$, and expand

$$\frac1{D_0-x}=\frac1{D_0}+\frac{x}{D_0^2}+\frac{x^2}{D_0^3}+\cdots .$$

The average of $x$ vanishes, and that of $x^2$ is $2P^2k^2$. The substitution $k=\tan u$ gives the two integrals:

$$\int_0^\infty\frac{dk}{1+k^2}=\int_0^{\pi/2}du=\frac\pi2,$$

$$\int_0^\infty\frac{k^2\,dk}{(1+k^2)^3}=\int_0^{\pi/2}\sin^2u\cos^2u\,du=\frac14\int_0^{\pi/2}\sin^2 2u\,du=\frac{\pi}{16}.$$

Therefore

$$E(P)=P^2-\alpha\left(\frac\pi2+\frac{\pi P^2}{8}\right)=-\frac{\pi\alpha}{2}+P^2\left(1-\frac{\pi\alpha}{8}\right).$$

A particle of mass $m^*$ has kinetic energy $P^2/(m^*/m)$ in these units. So $m/m^*=1-\pi\alpha/8$, whose inverse to first order is $m^*/m=1+\pi\alpha/8$. The sign can be read from the denominators. Motion brings one-phonon states with $\mathbf k$ along $\mathbf P$ closer in energy and moves those with opposite $\mathbf k$ away by the same amount. Because $1/D$ is a convex function of $D$, the closer states gain more weight than the others lose. The downward shift therefore grows with $P$ and flattens the dispersion.

## Beyond small momentum

The angular average can be done for any $P<1$. Since $1+k^2\ge2k$, the denominator then stays positive, and $\langle(a-b\cos\theta)^{-1}\rangle_\theta=(a^2-b^2)^{-1/2}$ applies with $a=1+k^2$, $b=2Pk$. Put $k=\tan(\phi/2)$. Then $1+k^2=\sec^2(\phi/2)$, $dk=\tfrac12\sec^2(\phi/2)\,d\phi$ and $2k/(1+k^2)=\sin\phi$, so

$$\int_0^\infty\frac{dk}{\sqrt{(1+k^2)^2-4P^2k^2}}=\frac12\int_0^\pi\frac{d\phi}{\sqrt{1-P^2\sin^2\phi}}=K(P).$$

This is the complete elliptic integral of modulus $P$. The second-order dispersion is

$$E(P)=P^2-\alpha K(P),\qquad K(P)=\frac\pi2\left(1+\frac{P^2}{4}+\cdots\right).$$

At $P=0.5$ the full value is $K=1.686$ and the two-term series gives 1.669, which is 1% low. At $P=0.9$ they are 2.281 and 1.889, and the quadratic form has become poor.

Near $P=1$ write $\phi=\pi/2+y$. The root becomes approximately $\sqrt{1-P^2+y^2}$, so $K$ grows as $\tfrac12\ln[1/(1-P^2)]$. At $P=1$ the kinetic energy equals one phonon quantum: the electron can emit a phonon with $\mathbf k=\mathbf P$ and stop. The starting state is then degenerate with a one-phonon state, and this expansion fails however small $\alpha$ is.

## Comparison with the bulk

In three dimensions the same calculation, with $\mu$ the cosine of the angle between $\mathbf q$ and $\mathbf P$, gives

$$\Delta E_{3D}=-\frac{\alpha}{\pi}\int_0^\infty dq\int_{-1}^{1}\frac{d\mu}{1+q^2-2Pq\mu}.$$

The prefactor comes from $\Omega/(2\pi)^3\cdot2\pi\cdot4\pi\alpha/\Omega$. Expanding as before, $\int d\mu=2$ and $\int4P^2q^2\mu^2d\mu=8P^2q^2/3$. Hence

$$\Delta E_{3D}=-\frac\alpha\pi\left(2\cdot\frac\pi2+\frac{8P^2}{3}\cdot\frac{\pi}{16}\right)=-\alpha\left(1+\frac{P^2}{6}\right).$$

The bulk binding is $\alpha$ and the bulk mass ratio is $1+\alpha/6$. At equal $\alpha$, the plane multiplies the binding by $\pi/2$ and the mass enhancement by $3\pi/4$.

The cause is visible in the denominators at $P=0$. A bulk electron that emits a phonon recoils with energy $k^2+q_z^2$. A strictly confined electron couples to the same phonons but recoils with energy $k^2$ alone. The virtual states lie lower and mix in more strongly.

## A bound that holds at any coupling

The value $-\pi\alpha/2$ is also an upper bound on the ground energy at $P=0$, without restriction on $\alpha$. Take a coherent state in which $b_{\mathbf k}$ has the real eigenvalue $f_{\mathbf k}$. Normal ordering of the squared phonon momentum yields a one-phonon term $k^2b^\dagger b$ and a two-phonon term, so

$$\langle H(0)\rangle=\sum_{\mathbf k}(1+k^2)f_{\mathbf k}^2+\Big|\sum_{\mathbf k}\mathbf kf_{\mathbf k}^2\Big|^2+2\sum_{\mathbf k}V_kf_{\mathbf k}.$$

Choose $f_{\mathbf k}=-V_k/(1+k^2)$. The middle term vanishes because opposite wave vectors have equal weight. The rest is $-\sum V_k^2/(1+k^2)=-\pi\alpha/2$, and the variational principle makes this an upper bound.

A small case shows the bound at work. Take four modes with $\mathbf k=(\pm0.7,\pm0.5)$, each with coupling 0.7. The bound is $-4(0.49)/1.74=-1.126$. Diagonalization with up to eight phonons gives $-1.211$, which is lower, as required.

The trial state contains $\sum f_{\mathbf k}^2=\alpha\int dk/(1+k^2)^2=\pi\alpha/4$ phonons on average. When this number approaches one, states with two phonons can no longer be ignored.

## The next order in $\alpha$

Let $\Delta=E-P^2$. Eliminating the amplitudes of all states with phonons from the Schrödinger equation gives, up to four powers of the coupling,

$$\Delta=\sum_a\frac{V_{0a}^2}{\Delta-D_a}+\sum_{abc}\frac{V_{0a}V_{ab}V_{bc}V_{c0}}{(\Delta-D_a)(\Delta-D_b)(\Delta-D_c)} .$$

Here $a,c$ are one-phonon states and $b$ is a two-phonon state. In the first term $1/(\Delta-D_a)\simeq-1/D_a-\Delta/D_a^2$, and $\Delta$ may be replaced by its second-order value. This contributes $+\sum_1V_1^2/D_1\sum_2V_2^2/D_2^2$ to the fourth order.

In the second term set $\Delta=0$ in the denominators. The two-phonon state lies at

$$D_{12}=2+(\mathbf P-\mathbf k_1-\mathbf k_2)^2-P^2=S+2\mathbf k_1\cdot\mathbf k_2,\qquad S=D_1+D_2 .$$

It can be reached by emitting either phonon first, with total weight $V_1V_2(1/D_1+1/D_2)=V_1V_2S/(D_1D_2)$. A factor $\tfrac12$ avoids counting pairs twice. Symmetrizing the first contribution turns $1/(D_1D_2^2)$ into $\tfrac12S/(D_1^2D_2^2)$, and the sum is

$$E_4=-\frac12\sum_{\mathbf k_1\mathbf k_2}\frac{V_1^2V_2^2S^2}{D_1^2D_2^2}\left[\frac1{S+2\mathbf k_1\cdot\mathbf k_2}-\frac1S\right].$$

The bracket would vanish if the recoils were independent. What remains is the correlation between two phonons that recoil against the same electron. At $P=0$ the angular average of the first fraction is $(S^2-4k_1^2k_2^2)^{-1/2}\ge1/S$. Hence $E_4$ is negative, in agreement with the bound. Numerical integration gives

$$E(0)=-\frac{\pi\alpha}{2}-0.064\,\alpha^2+\cdots .$$

If $c\,\alpha^2P^2$ is the quadratic part of $E_4$, then $m/m^*=1-\pi\alpha/8+c\,\alpha^2$. Inverting to second order,

$$\frac{m^*}{m}=1+\frac{\pi\alpha}{8}+\left(\frac{\pi^2}{64}-c\right)\alpha^2=1+0.393\,\alpha+0.127\,\alpha^2+\cdots .$$

Relative to the first-order terms, the second-order correction at equal $\alpha$ is much larger for the mass than for the energy.

## A zinc oxide quantum well

Take a ZnO well between ZnMgO barriers, with rough typical parameters: $m=0.25\,m_0$, $\hbar\omega=72$ meV, $\varepsilon_\infty=3.7$, $\varepsilon_s=8.5$. With $\hbar^2/(2m_0)=38.1$ meV nm² and $e^2/(4\pi\varepsilon_0)=1440$ meV nm,

$$r=\sqrt{\frac{38.1}{0.25\times72}}\ \text{nm}=1.455\ \text{nm},$$

$$\alpha=\frac{1440\,(1/3.7-1/8.5)}{2\times72\times1.455}=1.049 .$$

The strict planar formulas give

$$E=-1.571\times1.049\times72\ \text{meV}\approx-119\ \text{meV},$$

$$\frac{m^*}{m}=1+0.393\times1.049=1.41,\qquad m^*=0.35\,m_0 .$$

The $\alpha^2$ terms add $-5$ meV, or 4% of the first-order energy. They add 0.14 to the mass ratio, a third of the first-order enhancement of 0.41. The mean phonon number $\pi\alpha/4\approx0.8$ also shows that this is not deep in the weak-coupling regime.

## What finite thickness does

Let the well be 2 nm wide with barriers of 300 meV, and let $\varphi_n(z)$ and $\epsilon_n$ be the states and levels across it. The sum over $q_z$ now contains $\int dq_z\,e^{iq_z(z-z')}/(k^2+q_z^2)=(\pi/k)e^{-k|z-z'|}$. The squared coupling for a virtual transition from level 1 to level $n$ is therefore the planar one multiplied by

$$F_n(k)=\iint dz\,dz'\,\varphi_1\varphi_n(z)\,e^{-k|z-z'|}\,\varphi_1\varphi_n(z'),$$

with real $\varphi_n$. Including the energy of the transition,

$$-\Delta E(0)=\alpha\sum_n\int_0^\infty\frac{F_n(k)\,dk}{1+k^2+\epsilon_n-\epsilon_1}.$$

The mass coefficient follows from the same expansion in $P$, with integrand $2k^2F_n/(1+k^2+\epsilon_n-\epsilon_1)^3$. For hard walls and vanishing width the exponential tends to one. (With barriers of fixed height the lowest state would instead spread into them.) Orthogonality then gives $F_1=1$ and $F_{n>1}=0$, and the planar result returns.

For the 2 nm well, with equal masses and phonons in well and barrier, the binding is $1.09\,\alpha$ and the mass coefficient 0.237. The energy shift is $-82$ meV and $m^*/m=1.25$, both to first order. The planar formula thus overstates the binding by 44% and the mass enhancement by 66%, relative to the finite well. The binding lies close to the bulk value $\alpha$.

The lengths make this plausible. The well is wider than $r$, and the lowest level, at 120 meV, is 180 meV below the barrier top. The wave function decays in the barrier over $\sqrt{38.1/(0.25\times180)}\approx0.9$ nm. Phonons with $k\sim1/r$ therefore resolve the electron's spread across the well.

## Temperature, carriers and the lattice

At 300 K the phonon occupation is $n=0.066$. Emission is strengthened by $1+n$, and absorption becomes possible. At $P=0$ absorption adds the principal value of $n\alpha\int dk/(1-k^2)$. This is zero, since $k\to1/k$ maps the range above 1 onto the range below 1 with opposite sign. For the strict plane the second-order binding at $P=0$ thus rises by about 7%. In the 2 nm well the factors $F_n(k)$ spoil this cancellation, and the rise is about 5%. Absorption also limits the lifetime. For the strict plane the golden rule gives

$$\frac{\hbar}{\tau}=2\pi n\alpha\,\hbar\omega\int_0^\infty dk\,\delta(k^2-1)=\pi n\alpha\,\hbar\omega\approx16\ \text{meV},$$

because $\delta(k^2-1)=\tfrac12\delta(k-1)$ for positive $k$. In the 2 nm well the rate is multiplied by $F_1(1)=0.60$, which leaves about 9 meV. Neither value is negligible beside $k_BT=26$ meV, so at room temperature the electron's momentum states are noticeably broadened.

Other carriers screen the coupling. In a static, long-wavelength estimate the coupling amplitude is divided by $1+q_s/k$, with

$$q_s=\frac{e^2}{2\varepsilon_0\varepsilon_\infty}\frac{dn_e}{d\mu_c},\qquad \frac{dn_e}{d\mu_c}=\frac{m}{\pi\hbar^2}\left(1-e^{-E_F/k_BT}\right),$$

where $n_e$ is the sheet density, $\mu_c$ the chemical potential and $E_F$ the zero-temperature Fermi energy. At $10^{11}$ cm$^{-2}$ and 300 K, $E_F=0.96$ meV and $q_sr=0.135$. The planar binding then falls by 30%. The estimate is on the high side. The static response weakens for $k$ near 1, which brings the loss to about 25%, and the frequency dependence of the carrier response lowers it further. The figure indicates a size, not a corrected value.

The continuum model includes phonons of arbitrarily large $k$. Those with in-plane $k$ beyond $\pi/a$, with $a=0.325$ nm, supply 4.5% of the planar binding. The planar coupling also sums over unlimited $q_z$, and all phonons with $|\mathbf q|>\pi/a$ together supply about 12%. For virtual states with $k$ near 1, nonparabolicity is gauged by $\hbar\omega$ over the 3.4 eV gap, about 2%. At larger $k$ the parabolic band is a poorer approximation: a fifth of the planar binding comes from $k>3$, where the recoil energy exceeds 0.6 eV. A Kane dispersion $\mathcal E(1+\mathcal E/E_g)=k^2$, with the coupling left unchanged and $k<\pi/a$, raises the planar binding by about 10% and the mass coefficient by about 6%.

## Use for real films

For the ZnO well, zero thickness is a poor assumption: removing it moves the first-order shift from $-119$ to $-82$ meV. The finite-well numbers still assume matched phonons, an isotropic mass and no built-in electric field. The input mass must be the bare band mass. A measured cyclotron mass already contains polaron enhancement, and inserting it would count the effect twice. A film between non-polar layers needs a different coupling, because part of the polarizable surroundings is missing. In an amorphous oxide disorder breaks the conservation of $\mathbf P$ on which the derivation rests. A hole trapped on one or a few ions lies outside the model as well, since its size is comparable with the lattice spacing and the continuum description no longer applies.

The numerical output lists the material inputs and the main results.

## Computed values

```
GENERAL COEFFICIENTS (energy in phonon quanta)
2D binding / alpha: 1.570796
2D mass coefficient of alpha: 0.39270
3D mass coefficient of alpha: 0.16667
K at P=0.5: 1.68575
K at P=0.9: 2.28055
2D energy coefficient of alpha^2: -0.0640
2D mass coefficient of alpha^2: 0.127
four-mode test, coherent-state bound: -1.1264
four-mode test, diagonalized energy: -1.2106
ROUGH INPUTS: ZnO WELL, ZnMgO BARRIERS
band mass: 0.25 m0
LO phonon energy: 72.0 meV
high-frequency dielectric constant: 3.7
static dielectric constant: 8.5
well width: 2.0 nm
barrier height: 300 meV
temperature: 300 K
sheet density: 1.0e+11 cm^-2
band gap: 3.4 eV
in-plane lattice constant: 0.325 nm
STRICT 2D RESULTS
alpha: 1.049
polaron length r: 1.455 nm
first-order energy: -1.648 phonon quanta
first-order energy: -118.6 meV
first-order mass ratio m*/m: 1.412
first-order polaron mass: 0.353 m0
alpha^2 energy correction: -5.1 meV
alpha^2 addition to m*/m: 0.140
SIZES OF NEGLECTED EFFECTS
finite well: lowest level: 120 meV
finite well: binding / alpha: 1.09
finite well: mass coefficient: 0.237
finite well: first-order energy: -82 meV
finite well: first-order m*/m: 1.25
thermal energy kT: 25.9 meV
phonon occupation: 0.066
absorption broadening hbar/tau at P=0: 15.6 meV
Fermi energy at zero temperature: 0.96 meV
screening wave number times r: 0.135
binding lost to static screening: 30 %
binding beyond lattice cutoff: 4.5 %
phonon energy / band gap: 2.1 %
```
